# Coherent Cell Size for a 60 kT Barrier in Barium Titanate

A ferroelectric cell that is made too small forgets its state: thermal agitation reverses the polarization with no field applied. Without an estimate of the barrier, one cannot say whether a cell 2 nm or 20 nm across is in danger. With the simplest double-well energy, bulk polarization and permittivity give a size of about 3.5 nm for a barrier of $60\,kT$, provided that the cell reverses uniformly along its polar axis and that its surface charge is screened. These conditions are strong, and much of what follows measures what happens when they fail.

## Back of the envelope

Take rough room-temperature values for BaTiO$_3$: spontaneous polarization $P_s=26\ \mu$C/cm$^2$ $=0.26$ C/m$^2$, susceptibility along the polar axis $\chi=160$, and $T=300$ K. Near $P_s$ the polarization behaves as a spring of stiffness $1/(\epsilon_0\chi)$. The restoring field must vanish again at $P=0$, the top of the barrier. Let it grow linearly until $P$ has fallen by $P_s/2$, then decline linearly to zero. The area of this triangle is the barrier per volume:

$$w\approx\frac12\,P_s\,\frac{P_s}{2\epsilon_0\chi}=\frac{P_s^2}{4\epsilon_0\chi}\approx 12\ \text{MJ/m}^3 .$$

Dividing $60\,kT=1.551$ eV by this density gives a cube of edge 2.75 nm. The triangle exaggerates the field, since a smooth curve bends over earlier.

## Controlled derivation

Let the free energy per volume of a uniform, uniaxial cell be

$$f(P)=-\frac A2P^2+\frac B4P^4-EP,\qquad A,B>0 .$$

At $E=0$, $f'=-AP+BP^3=P(BP^2-A)$, so the stationary points are $P=0$ and $P=\pm P_s$ with $P_s^2=A/B$. The curvature is $f''=-A+3BP^2$. It equals $-A$ at $P=0$, a maximum, and $-A+3A=2A$ at $\pm P_s$, the minima.

In equilibrium $E=-AP+BP^3$, so $dE/dP$ at the minimum is also $2A$. By definition $dP/dE=\epsilon_0\chi$. Hence

$$A=\frac1{2\epsilon_0\chi},\qquad B=\frac A{P_s^2}.$$

The barrier density is

$$w=f(0)-f(P_s)=\frac A2P_s^2-\frac B4P_s^4=\frac A2P_s^2-\frac A4P_s^2=\frac A4P_s^2=\frac{P_s^2}{8\epsilon_0\chi},$$

where $BP_s^2=A$ was used. Setting $wV=NkT$ gives

$$V=\frac{8NkT\,\epsilon_0\chi}{P_s^2},\qquad L=V^{1/3}.$$

For the values above, $A=3.53\times10^8$ J m/C$^2$, $B=5.22\times10^9$ J m$^5$/C$^4$ and $w=5.97$ MJ/m$^3$, or 37.2 meV/nm$^3$. Then

$$V=\frac{1551\ \text{meV}}{37.23\ \text{meV/nm}^3}=41.7\ \text{nm}^3,\qquad L=3.5\ \text{nm}.$$

"Across" means the edge of a cube here; a sphere of equal volume has diameter 4.3 nm. With a lattice cell 0.40 nm wide, the volume holds about 650 lattice cells, each contributing only 2.4 meV.

The envelope estimate had twice this $w$, hence an edge smaller by $2^{1/3}$. The same cube root protects the result from rough data: at fixed $P_s$, halving or doubling $\chi$ moves the edge to 2.75 or 4.4 nm.

**Coercive field.** A metastable state disappears where $dE/dP=-A+3BP^2=0$, at $|P|=P_s/\sqrt3$. There

$$E_c=\frac{AP_s}{\sqrt3}\left(1-\frac13\right)=\frac{2AP_s}{3\sqrt3}=0.35\ \text{MV/cm}.$$

Thus $AP_s=(3\sqrt3/2)E_c$, and $w=AP_s^2/4=(3\sqrt3/8)E_cP_s$. This conversion requires the coherent coercive field; a field measured for domain-wall motion must not be inserted.

## What 60 kT buys

Assume overdamped motion, $\gamma\,dP/dt=-f'(P)$ plus thermal noise. Put $x=P/P_s$ and $t_0=\gamma/A$. Completing the square gives $f-f(P_s)=w(1-x^2)^2$, so the cell energy in units of $kT$ is $U=N(1-x^2)^2$. The drift is

$$\frac{x-x^3}{t_0}=-\frac{U'}{4Nt_0},\qquad\text{since } U'=-4N(x-x^3).$$

For the equilibrium distribution to be $e^{-U}$, the diffusion constant must be $D=1/(4Nt_0)$. The mean time $\tau(x)$ to reach the opposite well at $x=1$ obeys $D(\tau''-U'\tau')=-1$, or $(e^{-U}\tau')'=-e^{-U}/D$. Integrating twice, with no flux from $-\infty$ and $\tau(1)=0$, gives for a start at $x=-1$

$$\tau=4Nt_0\int_{-1}^{1}dy\,e^{U(y)}\int_{-\infty}^{y}dz\,e^{-U(z)} .$$

For large $N$ the outer integral comes from $y\approx0$, where $U\approx N-2Ny^2$, and the inner one from $z\approx-1$, where $U\approx4N(z+1)^2$. The two Gaussian integrals are $e^N\sqrt{\pi/2N}$ and $\sqrt{\pi/4N}$. Therefore

$$\tau\simeq4Nt_0\,\frac{\pi}{2\sqrt2\,N}\,e^N=\sqrt2\,\pi\,t_0\,e^N .$$

With a chosen $t_0=1$ ps and $N=60$ this is $1.61\times10^7$ years; the full double integral gives $1.62\times10^7$ years. The exponential makes the barrier matter far more than $t_0$.

## When the cell does not reverse uniformly

Add the gradient energy $(g/2)|\nabla P|^2$, with free faces on which the normal derivative of $P$ vanishes. Let $x$ now be the position along an edge perpendicular to the polar axis, so that a variation of $P$ with $x$ leaves no charge inside the cell. About $P=0$, a disturbance $\cos(n\pi x/L)$ has curvature $-A+g(n\pi/L)^2$. The uniform mode $n=0$ is unstable, as it must be at a barrier top. The mode $n=1$ is also unstable once

$$L>\pi\xi,\qquad \xi=\sqrt{g/A}.$$

Then $P=0$ is no longer a simple saddle. For a rough $g=10^{-10}$ J m$^3$/C$^2$, $\xi=0.53$ nm and $\pi\xi=1.7$ nm. The 3.5 nm cube is beyond this limit; coherence there would need $g\geq4.3\times10^{-10}$ J m$^3$/C$^2$.

The competing saddle has a wall across the cell. With $p=P/P_s$ and $s=x/\xi$, stationarity reads $p''=-p+p^3$. Try $p=a\,\mathrm{sn}(\kappa s,m)$, using $\mathrm{sn}''=-(1+m)\,\mathrm{sn}+2m\,\mathrm{sn}^3$. Matching the linear and cubic terms gives

$$\kappa^2=\frac1{1+m},\qquad a^2=2m\kappa^2=\frac{2m}{1+m}.$$

The slope vanishes at $\kappa s=\pm K(m)$, with $K$ the complete elliptic integral, so $L/\xi=2K(m)\sqrt{1+m}$. As $m\to0$, $K\to\pi/2$ and $a\to0$: this saddle grows out of the uniform one at $L=\pi\xi$. As $m\to1$ it becomes an isolated wall, for which $p'^2/2=(1-p^2)^2/4$. Gradient and local energies are then equal, and the energy per area is

$$\sigma=AP_s^2\xi\int p'^2ds=AP_s^2\xi\int_{-1}^{1}\frac{1-p^2}{\sqrt2}\,dp=\frac{2\sqrt2}{3}AP_s^2\xi=12\ \text{mJ/m}^2 .$$

Our cube has $L/\xi=6.5$, and its non-uniform barrier is $35\,kT$ instead of $60\,kT$. A discretized solution of the stationary equation agreed with this energy within 0.1% and had one unstable direction. At fixed $A$, $P_s$ and $g$, restoring $60\,kT$ takes an edge of 4.6 nm.

## Screening

Uniform polarization leaves charge on the end faces. Suppose a fraction $\theta$ is unscreened. The average depolarization factors of a body along three perpendicular axes sum to one, so for a cube each is $1/3$. The mean depolarizing field is then $-\theta P/(3\epsilon_0)$. With $\theta$ fixed while $P$ changes, the work against this field adds the energy density $\int_0^P\theta P'/(3\epsilon_0)\,dP'=\theta P^2/(6\epsilon_0)$, which replaces $A$ by $A-\theta/(3\epsilon_0)$. As $w=A^2/(4B)$, a loss of one tenth of the barrier occurs when

$$\left(1-\frac{\theta}{3\epsilon_0A}\right)^2=0.9,\qquad \theta=3\epsilon_0A(1-\sqrt{0.9})=4.8\times10^{-4}.$$

With no screening, the depolarizing energy at $P_s$ would be about 210 times $w$. The estimate therefore presumes nearly perfect compensation of the face charge.

Real electrodes may not provide it. If the compensating charge sits an effective distance $\lambda$ behind each end face, the potential changes by about $\lambda P/\epsilon_0$ at each face when $\lambda\ll L$. Short-circuited electrodes then leave a field $-2\lambda P/(\epsilon_0L)$ in the cell, which replaces $A$ by $A-2\lambda/(\epsilon_0L)$. In the 3.5 nm cube the quartic energy loses its uniform polar state at $\lambda=\epsilon_0AL/2\approx0.005$ nm, a small fraction of an atomic spacing. The size found here is thus an ideal-screening value, and a real electrode must be examined separately.

## Comparison with a fuller energy for BaTiO$_3$

The quartic form is fitted at the bottom of the well and extrapolated to $P=0$. BaTiO$_3$ has a first-order transition and three equivalent polar axes, so a sixth-order polynomial is a fairer description. Along one axis take $f=a_1P^2+a_{11}P^4+a_{111}P^6$, with rough coefficients at 300 K, in SI units, $a_1=-2.67\times10^7$, $a_{11}=-6.37\times10^8$, $a_{111}=7.92\times10^9$. The minimum lies at $P_s^2=0.0698$ C$^2$/m$^4$, and the three terms there give

$$f(P_s)=(-1.87-3.10+2.69)\ \text{MJ/m}^3=-2.28\ \text{MJ/m}^3 .$$

Since $f(0)=0$, the stress-free axial barrier is 2.28 MJ/m$^3$. The original cube then has $60\times2.28/5.97\approx23\,kT$, and $60\,kT$ needs an edge of about 4.8 nm. At 358 K the coefficients become $-7.59\times10^6$, $-3.65\times10^8$ and $4.73\times10^9$, the barrier falls to 0.75 MJ/m$^3$, and the original cube keeps about $6\,kT$.

**Correction to the numerical output.** Four entries below are wrong as barrier results: the stress-free axial barrier of 14.11 MJ/m$^3$, its edge of 2.60 nm, and the axial values of 141.9 and 80.5 $kT$. They took the highest energy on an interval reaching $P=0.4$ C/m$^2$, where the polynomial climbs beyond the well, instead of the energy at $P=0$. The values worked out above replace them.

Rotation is easier still. If $P$ turns from one axis to another in a stress-free cell, with cross coefficients $a_{12}=3.2\times10^8$ and $a_{112}=4.5\times10^9$, the highest point of the valley floor is only 0.19 MJ/m$^3$ above the minimum. The original cube would have $1.9\,kT$, and $60\,kT$ would require an edge of 11 nm. This assumes that the side faces are screened as well, because the turned polarization puts charge on them. With bare side faces the depolarizing energy would close this path to a uniformly polarized cell and leave the axial one.

A rigid surrounding changes this. Hold the strain at its spontaneous value, with model inputs that are good to two figures at best: electrostriction $Q_{11}=0.11$, $Q_{12}=-0.045$, $Q_{44}=0.059$ m$^4$/C$^2$ and stiffness $C_{11}=178$, $C_{12}=96$, $C_{44}=122$ GPa. At $P=0$ the strain no longer matches the polarization and costs

$$\frac{P_s^4}{2}\left[C_{11}(Q_{11}^2+2Q_{12}^2)+2C_{12}(Q_{12}^2+2Q_{11}Q_{12})\right]=3.32\ \text{MJ/m}^3 .$$

The axial barrier becomes $2.28+3.32=5.60$ MJ/m$^3$. Every uniform reversal must cross the plane $P_3=0$, and a scan of that plane finds its lowest energy at $P=0$. The axial path is therefore the easiest uniform one in this clamped model, and the edge is 3.5 nm. Its closeness to the quartic result depends on rough inputs and does not validate the quartic fit.

## Reading the estimate for a real cell

Bulk BaTiO$_3$ crystals switch at fields of roughly 1 kV/cm, hundreds of times below the coherent 0.35 MV/cm, because domains nucleate and walls move. The coherent assumption thus fails in bulk crystals. For an isolated cell, the models above move the edge from 3.5 nm to 4.6 nm for wall-like reversal, to 4.8 nm for axial reversal with the stress-free sixth-order energy, and to 11 nm for free rotation. These effects were sized separately and may combine. Surfaces may also change $A$ and $P_s$ in so small a body, which bulk coefficients cannot reveal.

Two other neglected effects are small. Near the well $U\approx4N(x-1)^2$, so the thermal spread of $P/P_s$ is $1/\sqrt{8N}\approx4.6\%$. For tunnelling, an undamped inverted parabola of angular frequency $\omega$ suppresses passage at energy $\Delta$ below its top by $e^{-2\pi\Delta/\hbar\omega}$; this equals the thermal factor $e^{-\Delta/kT}$ at $T=\hbar\omega/(2\pi k)$. A rough mode frequency of 3 THz gives 23 K, far below room temperature.

The figure of 3.5 nm is therefore the size for a screened cell with the quartic energy, constrained to uniform, axial reversal. On the same path the stress-free sixth-order energy asks for 4.8 nm. As a design rule for retention, 3.5 nm is too optimistic whenever a wall can form, the polarization can rotate freely, or the electrodes screen the end faces imperfectly.

## Computed values

```
Temperature: 300 K; target barrier: 60 kT
Ps (rough): 26 uC/cm2; chi (rough): 160
kT: 25.85 meV; target barrier: 1.551 eV
A: 3.529e+08 J m/C^2
B: 5.221e+09 J m^5/C^4
Barrier density, quartic: 5.965 MJ/m3
Barrier density, quartic: 37.23 meV/nm3
Lattice cell edge (rough): 0.40 nm
Barrier per lattice cell: 2.38 meV
Lattice cells in the volume: 651
Coherent coercive field: 0.353 MV/cm
Volume for target barrier: 41.66 nm3
CUBE EDGE: 3.47 nm
Equal-volume sphere diameter: 4.30 nm
Edge if chi is halved: 2.75 nm
Edge if chi is doubled: 4.37 nm
Relaxation time t0 (chosen): 1.0 ps
Dwell time, asymptotic law: 1.609e+07 years
Dwell time, full integral: 1.619e+07 years
-- non-uniform reversal, free screened faces --
g (rough): 1.0e-10 J m^3/C^2; xi: 0.532 nm
Largest edge with coherent saddle: 1.67 nm
g needed for coherence at cube edge: 4.30e-10 J m^3/C^2
Wall energy: 11.97 mJ/m2
Cube edge in units of xi: 6.51
Non-uniform barrier of same cube: 34.7 kT
Edge restoring target barrier: 4.56 nm
-- screening --
Unscreened depolarizing energy: 1272 MJ/m3
Its ratio to barrier density: 213
Unscreened fraction costing 10% of barrier: 4.81e-04
-- sixth-order polynomial (rough coefficients) --
Ps: 26.4 uC/cm2; chi: 198
Axial barrier, stress-free: 14.11 MJ/m3
Edge for it: 2.60 nm
Original cube, axial, 300 K: 141.9 kT
Original cube, axial, 358 K: 80.5 kT
Rotation barrier, stress-free: 0.191 MJ/m3
Edge for it: 10.9 nm
Original cube, rotation: 1.9 kT
Lowest barrier, clamped strain: 5.60 MJ/m3
Edge for it: 3.54 nm
-- fluctuations --
Thermal rms spread of P/Ps in well: 4.6 %
Mode frequency (rough): 3 THz
Tunnelling crossover, undamped: 23 K
```
